# Spin-Torque Resonance Efficiency from Symmetric and Antisymmetric Amplitudes

## What has to be decided before converting a lineshape

A spin-torque ferromagnetic-resonance sweep gives a voltage with a symmetric amplitude $S$ and an antisymmetric amplitude $A$. The practical decision is whether their ratio may be converted directly into a torque efficiency, without measuring the microwave current in the metal. It may if the Oersted field is a trustworthy internal current meter: the same current must produce both the spin Hall torque and the Oersted torque, it must be in phase with the current that rectifies the resistance oscillation, and nothing else may contribute to either amplitude. The magnet must also behave as in the model below. In-plane anisotropy must be negligible against the resonance field, and the line must be Lorentzian: a non-Lorentzian spread of local resonance fields comparable to the damping width biases the fitted ratio by an amount that depends on the sweep range. The conversion is then

$$
\xi=\frac{S}{A}\,P\,\sqrt{1+\frac{B_k}{B_0}},\qquad
P=\frac{4\pi}{c^2}Mtd .
$$

Here $M$ is the saturation magnetization, $t$ the magnet thickness, $d$ the metal thickness, $B_0$ the resonance field and $B_k$ the easy-plane field. In SI units $P=e\mu_0Mtd/\hbar$. If another drive is present, the formula still returns a number, but that number is an apparent efficiency.

## Conventions and model

The algebra uses atomic units, $\hbar=e=m_e=1$ and $\mu_0=4\pi/c^2$, with $g=2$. The gyromagnetic ratio is then $\gamma=1$, and a magnetic field equals its spin-flip energy $\hbar\gamma B$. Fields are therefore quoted in eV. The Bohr magneton is $1/2$, so a density of $n$ Bohr magnetons per volume means $M=n/2$. The classical electron radius is $r_e=1/c^2$, which gives

$$
P=\frac{4\pi}{c^2}\frac n2td=2\pi r_e\,n\,t\,d .
$$

The current density $j\cos\omega t$ flows along $\hat x$, the film normal is $\hat z$, and the magnet lies above the metal. The static field $B>0$ lies in the plane at angle $\varphi$ to the current. The magnet is a uniform macrospin with unit vector $\mathbf m$, in equilibrium along the static field. Its response is small, and its damping has the Gilbert form with constant $\alpha$.

The line is swept in field at fixed frequency. With $\delta=B-B_0$ and half width $\Delta$, the fitted shapes are

$$
L_S=\frac{\Delta^2}{\delta^2+\Delta^2},\qquad
L_A=\frac{\delta\Delta}{\delta^2+\Delta^2}.
$$

The peak of $L_S$ is 1, while the extrema of $L_A$ are $\pm1/2$, at $\delta=\pm\Delta$. A fitting routine that normalizes its antisymmetric shape to unit peak returns $A/2$, and one that uses $B_0-B$ returns $-A$. Both must be converted before the formula is used.

## The two drives

**Oersted field.** Consider a thin current sheet of current $K$ per unit width, a height $h$ below the observation point. Adding the fields of its long filaments at lateral positions $y'$ gives

$$
\mathbf B=\frac{\mu_0K}{2\pi}\int_{-\infty}^{\infty}
\frac{\hat x\times(h\hat z-y'\hat y)}{h^2+y'^2}\,dy' .
$$

The $\hat y$ part of the separation gives an odd integrand and vanishes. Since $\hat x\times\hat z=-\hat y$ and $\int h\,dy'/(h^2+y'^2)=\pi$, the result is $-(\mu_0K/2)\hat y$, independent of height. Summing the sheets of the metal, with total $K=jd$, gives a field $-b_O\hat y$ with

$$
b_O=\frac{\mu_0jd}{2}=\frac{2\pi jd}{c^2}.
$$

Current inside the magnet produces $-\hat y$ fields above each sheet and $+\hat y$ fields below it. For uniform current these cancel in the thickness average. If the current flows in the lower half alone, a sheet at height $z'$ contributes the fraction $(t-z')/t-z'/t=1-2z'/t$ of its one-sided field. The average over $0<z'<t/2$ is $1/2$, so a net drive remains. The cancellation thus requires the current in the magnet to be centered on its midplane, as a uniform current is.

**Spin Hall torque.** The efficiency $\xi$ is defined by the absorbed angular momentum: when $\mathbf m$ is perpendicular to the spin polarization, the magnet receives $\xi j/2$ per unit area and time, which is $\xi j\hbar/(2e)$ in SI. The magnet holds angular momentum $Mt/\gamma=Mt$ per area. Let $\mathbf p$ be the direction of the delivered magnetic moment. Removing the part parallel to $\mathbf m$, which cannot rotate it, gives

$$
\dot{\mathbf m}_{\rm SH}=b_D\,[\mathbf p-\mathbf m(\mathbf m\cdot\mathbf p)]
=b_D\,\mathbf m\times(\mathbf p\times\mathbf m),
\qquad b_D=\frac{\xi j}{2Mt}=\frac{\xi j}{nt}.
$$

The sign convention is that $\xi>0$ when the delivered moment points along the Oersted field in the magnet. Thus $\mathbf p=-\hat y$, and a negative $\xi$ makes $b_D$ negative.

The ratio of the drives contains no current:

$$
\frac{b_D}{b_O}=\frac{\xi j}{2Mt}\,\frac{c^2}{2\pi jd}
=\frac{\xi c^2}{4\pi Mtd}=\frac{\xi}{P}.
$$

The product $Mt$ entered as the moment per area. If part of the film is magnetically dead, the measured areal moment should replace $M$ times the nominal thickness. This corrects the spin Hall drive only. If the dead part carries current, its Oersted field on the live part does not cancel and must be included in $b_O$: it adds to the field of the metal when the dead part lies below the live part, and subtracts when it lies above.

## Linear response

The equation of motion is

$$
\dot{\mathbf m}=-\mathbf m\times\mathbf B_{\rm tot}
+\alpha\,\mathbf m\times\dot{\mathbf m}
+b_D\cos\omega t\;\mathbf m\times(\mathbf p\times\mathbf m),
$$

where $\mathbf B_{\rm tot}$ contains the static field, the easy-plane field $-B_km_z\hat z$ and the Oersted field. Choose

$$
\mathbf e_1=(\cos\varphi,\sin\varphi,0),\quad
\mathbf e_2=(-\sin\varphi,\cos\varphi,0),\quad
\mathbf e_3=\hat z,
$$

and write $\mathbf m=\mathbf e_1+u\mathbf e_2+v\mathbf e_3$ to first order. Since $-\hat y\cdot\mathbf e_2=-\cos\varphi$, the transverse drive amplitudes are

$$
O=-b_O\cos\varphi,\qquad D=-b_D\cos\varphi .
$$

The Oersted component along $\mathbf e_1$ multiplies $u$ or $v$ and is of second order. With $\mathbf e_1\times\mathbf e_2=\mathbf e_3$ and its cyclic forms, the first-order products are

$$
\mathbf m\times\mathbf B_{\rm tot}
=(B+B_k)v\,\mathbf e_2+(O\cos\omega t-Bu)\,\mathbf e_3,
\qquad
\mathbf m\times\dot{\mathbf m}=-\dot v\,\mathbf e_2+\dot u\,\mathbf e_3 .
$$

The two components of the equation of motion are therefore

$$
\dot u=-(B+B_k)v-\alpha\dot v+D\cos\omega t,
$$

$$
\dot v=Bu+\alpha\dot u-O\cos\omega t .
$$

The spin Hall torque pushes the moment within the plane, whereas the Oersted torque pushes it out of the plane. This difference puts the resonant parts of their responses a quarter period apart.

Replace each deviation by the real part of a complex amplitude times $e^{i\omega t}$, keeping the letters $u$ and $v$ for the amplitudes. With $z=B+i\alpha\omega$,

$$
i\omega u+(z+B_k)v=D,\qquad zu-i\omega v=O .
$$

The second equation gives $v=(zu-O)/(i\omega)$. Inserting this in the first and multiplying by $i\omega$ gives

$$
-\omega^2u+(z+B_k)(zu-O)=i\omega D,
$$

$$
u=\frac{(z+B_k)O+i\omega D}{z(z+B_k)-\omega^2}.
$$

Define $B_0$ as the positive root of $\omega^2=B_0(B_0+B_k)$. The denominator factors because

$$
z^2-B_0^2+B_k(z-B_0)=(z-B_0)(z+B_0+B_k).
$$

The numerator is of first degree in $z$, so two partial fractions suffice:

$$
u=\frac{r}{z-B_0}+\frac{q}{z+B_0+B_k}.
$$

Evaluating the numerator at each pole and dividing by the other factor gives

$$
r=\frac{(B_0+B_k)O+i\omega D}{2B_0+B_k},\qquad
q=\frac{B_0O-i\omega D}{2B_0+B_k}.
$$

The first fraction is the resonance. Its denominator is $\delta+i\alpha\omega$, so $\Delta=\alpha\omega$, and

$$
{\rm Re}\frac{r}{\delta+i\Delta}
=\frac{\delta\,{\rm Re}\,r+\Delta\,{\rm Im}\,r}{\delta^2+\Delta^2}
=\frac{{\rm Im}\,r}{\Delta}L_S+\frac{{\rm Re}\,r}{\Delta}L_A .
$$

No expansion in $\alpha$ was made. Within linear response of this model, the residue ratio has no damping correction.

The second fraction is the tail of a mirror resonance at negative field. For $\Delta\ll2B_0+B_k$ it varies slowly across the line. Its real part at resonance is then $B_0O/(2B_0+B_k)^2-\omega\Delta D/(2B_0+B_k)^3$. The second term is the fraction $\alpha(\xi/P)(B_0+B_k)/(2B_0+B_k)$ of the first, so it is negligible when $\alpha|\xi|\ll P$. Relative to the antisymmetric coefficient ${\rm Re}\,r/\Delta$ the first term is

$$
\frac{B_0\Delta}{(B_0+B_k)(2B_0+B_k)}.
$$

A constant and a linear term in the fit absorb this tail when the line is narrow. For a broad line, fit both poles instead.

## From motion to voltage

Let the resistance depend on the in-plane angle $\phi$ of the moment as $R_\perp+\Delta R\cos^2\phi$. Here $\phi=\varphi+{\rm Re}(ue^{i\omega t})$, so the first-order change is $-\Delta R\sin2\varphi\,{\rm Re}(ue^{i\omega t})$. The out-of-plane deviation changes the resistance at second order. Multiplying by the total current $I\cos\omega t$ and averaging, with $\langle\cos\omega t\,{\rm Re}(ue^{i\omega t})\rangle=\frac12{\rm Re}\,u$, gives

$$
V=-\tfrac12I\Delta R\sin2\varphi\;{\rm Re}\,u .
$$

The minus sign cancels the minus signs in $O$ and $D$. Thus

$$
S=C\,\omega b_D,\qquad A=C\,(B_0+B_k)b_O,\qquad
C=\frac{I\Delta R\sin2\varphi\cos\varphi}{2(2B_0+B_k)\Delta}.
$$

The common factor $C$ carries the current, damping, angle and magnetoresistance. Dividing and using $\omega=\sqrt{B_0(B_0+B_k)}$,

$$
\frac SA=\frac{b_D}{b_O}\frac{\omega}{B_0+B_k}
=\frac{\xi}{P}\sqrt{\frac{B_0}{B_0+B_k}} .
$$

Solving for $\xi$ gives the opening formula. The square root is the ellipticity of free precession: with drive and damping removed, $\omega|u|=(B_0+B_k)|v|$, hence $|u|/|v|=\sqrt{1+B_k/B_0}$. An out-of-plane torque produces a larger in-plane swing than an in-plane torque of equal size, by this factor.

Reversing the static field sends $\varphi$ to $\varphi+\pi$. Both amplitudes change sign and $\xi$ does not. On a negative-field branch, use $|B|$ as the sweep variable. At angles where $\sin2\varphi\cos\varphi=0$ both amplitudes vanish and the ratio carries no information.

## Using the result

The resonance condition gives $\sqrt{1+B_k/B_0}=\omega/B_0$. With $\gamma$ restored, an equivalent form is

$$
\xi=\frac SA\,P\,\frac{\omega}{\gamma B_0}.
$$

This needs $\gamma$ but no separate value of $B_k$. Like the square-root form, it takes $B_0$ as the stiffness for in-plane rotation, so it holds only when in-plane anisotropy fields are negligible against $B_0$, a condition that tightens as the frequency is lowered. If $B_k$ is supplied instead, differentiating the logarithm of the square root at fixed $B_0$ gives the error it transmits:

$$
\frac{\delta\xi}{\xi}=\frac{B_k}{2(B_0+B_k)}\frac{\delta B_k}{B_k}.
$$

The fields in $P$ and in the square root have different origins. $P$ contains $M$ because the absorbed angular momentum is shared among all the moments of the film. $B_k$ measures the stiffness against tilting out of the plane, and a perpendicular anisotropy lowers it below $\mu_0M$. Replacing $\mu_0M$ by $B_k$ in $P$ multiplies the result by $B_k/(\mu_0M)$.

Two limits help in checking an implementation. For $B_0\gg B_k$ the precession becomes circular and $\xi\to PS/A$. For $B_0\ll B_k$ the resonance condition becomes $\omega\simeq\sqrt{B_0B_k}$, so that

$$
\frac SA\simeq\frac{\xi}{P}\frac{\omega}{B_k}.
$$

In this limit the antisymmetric amplitude dominates if also $\omega\ll PB_k/|\xi|$; a stronger spin Hall torque lowers the frequency at which this happens.

For a strip of finite width $w$, average the Oersted field over the width. Pairs of source and observation points with lateral separation $s$ have weight $2(1-s/w)/w$ when the average is written as an integral over $0<s<w$ and normalized per pair. Relative to the infinite sheet, the mean field at height $h$ is

$$
f=\frac1\pi\int_0^w2\left(1-\frac sw\right)\frac{h\,ds}{s^2+h^2}
=\frac2\pi\arctan\frac wh-\frac{h}{\pi w}\ln\left(1+\frac{w^2}{h^2}\right).
$$

For $h\ll w$ this becomes $1-(2h/\pi w)[1+\ln(w/h)]$. The true ratio of drives is $\xi/(Pf)$, so the uncorrected formula gives $\xi/f$; multiply its result by $f$.

## When there is another contribution

**Field-like torque.** Let an interfacial torque act as an additional field $b_F=\xi_Fj/(nt)$, positive along the Oersted field. It changes $b_O$ into $b_O+b_F=b_O(1+\xi_F/P)$ and leaves $S$ unchanged. The formula then returns

$$
\xi_{\rm app}=\frac{\xi}{1+\xi_F/P}.
$$

The error factor does not depend on frequency. A constant $\xi_{\rm app}$ across several frequencies therefore does not exclude a field-like torque. A thickness series can reveal it, since

$$
\frac1{\xi_{\rm app}}=\frac1\xi\left(1+\frac{c^2\xi_F}{4\pi Mtd}\right).
$$

If $M$, $\xi$ and $\xi_F$ do not change with $t$, a plot against $1/t$ at fixed $d$ is a straight line with intercept $1/\xi$. Near $\xi_F=-P$ the antisymmetric amplitude vanishes and the ratio method breaks down.

**Extra voltage.** A symmetric voltage $S_x$ from another source, such as spin pumping (whose line is nearly symmetric when it is narrow), changes the result to $\xi(1+S_x/S)$, where $S$ is the rectified part alone.

**Phase difference.** If the current driving both torques leads the rectifying current by $\psi$, then $u$ acquires the factor $e^{i\psi}$. Taking the real and imaginary parts of $re^{i\psi}$ gives

$$
S'=S\cos\psi+A\sin\psi,\qquad A'=A\cos\psi-S\sin\psi .
$$

Even a pure Oersted drive then shows $S'/A'=\tan\psi$, which would be read as a spin Hall torque.

## Worked example

The parameters are round model values: $n=0.08$ Å$^{-3}$, $t=40$ Å, $d=60$ Å, $\hbar\omega=4\times10^{-5}$ eV, $B_k=9\times10^{-5}$ eV, $\alpha=0.02$, $\varphi=45^\circ$ and $\hbar j/e=4\times10^{-7}$ eV Å$^{-2}$. The input efficiency is $\xi=0.08$. First,

$$
P=2\pi(2.81794\times10^{-5})(0.08)(40)(60)=0.03400 .
$$

The drives are

$$
b_O=2\pi(2.81794\times10^{-5})(4\times10^{-7})(60)
=4.249\times10^{-9}\ {\rm eV},
$$

$$
b_D=\frac{(0.08)(4\times10^{-7})}{(0.08)(40)}
=1.000\times10^{-8}\ {\rm eV},
$$

with ratio 2.353. The resonance field is

$$
B_0=-\frac{B_k}{2}+\sqrt{\frac{B_k^2}{4}+\omega^2}
=1.521\times10^{-5}\ {\rm eV},
$$

or 0.1314 T. The square-root factor is 2.630, so the predicted ratio is $S/A=2.353/2.630=0.895$.

For an independent test, the full nonlinear equation of motion was integrated in time, the product of current and resistance was averaged, and the resulting line was fitted with free center, width and amplitudes, plus a constant and a linear background. The fit gave $S=1.468\times10^{-3}$ and $A=1.641\times10^{-3}$ in units of $I\Delta R$. Then

$$
\xi=(0.8947)(0.03400)(2.630)=0.0800,
$$

which recovers the input. At $\varphi=200^\circ$ both the prediction and the fit give $S$ as $-0.854$ times its $45^\circ$ value, while the recovered $\xi$ is unchanged. With the Oersted drive alone, the fitted $S/A$ is $-7\times10^{-6}$, negligible here. These tests support the algebra and the small-angle treatment; they cannot show that a given device has just two drives.

The pole formula was also tested at $\alpha=0.30$ against a numerical linearization of the full torque. The largest relative difference was $9\times10^{-13}$, consistent with the absence of a damping correction in linear response.

An omitted torque or a wrong input causes a much larger error. Adding $\xi_F=0.02$ lowers the apparent efficiency to

$$
\frac{0.08}{1+0.02/0.0340}=0.0504,
$$

and the fitted trace gives the same value. A field-like efficiency one quarter as large as $\xi$ thus puts the inferred value 37% below the input, because $\xi_F$ competes with $P$ and not with $\xi$. Using $B_k$ in place of $\mu_0M=1.079\times10^{-4}$ eV in $P$ gives 0.0667, which is 17% below the input. For a strip $10^5$ Å wide, averaging over the thicknesses of both layers gives $f=0.9973$ (the formula with the mean separation $h=(t+d)/2=50$ Å gives the same four digits), so neglecting the reduction of the Oersted field raises the inferred efficiency by about 0.3%. A strip of this width also has an in-plane shape field of order $\mu_0M(t/\pi w)\ln(w/t)$, about 1 mT, which the model omits; depending on angle and frequency, its effect on the inferred efficiency can be as large as this correction or larger.

The numerical output below lists the fitted and predicted values.

## Computed values

```
moment density n = 0.080 Bohr magnetons/angstrom^3
magnet thickness t = 40.0 angstrom
metal thickness d = 60.0 angstrom
strip width = 1.0e+05 angstrom
photon energy = 4.000e-05 eV
easy-plane field Bk = 9.000e-05 eV
saturation field mu0*M = 1.0793e-04 eV
Gilbert damping = 0.020
field angle = 45.0 degrees
current density hbar*j/e = 4.00e-07 eV/angstrom^2
input efficiency xi = 0.0800
classical electron radius = 2.81794e-05 angstrom
prefactor P = 0.033995
prefactor P from SI constants = 0.033995
Oersted field = 4.2494e-09 eV
damping-like field = 1.0000e-08 eV
damping-like/Oersted field ratio = 2.3533
resonance field B0, formula = 1.52080e-05 eV
resonance field B0, formula = 0.13137 T
resonance field B0, fitted = 1.52080e-05 eV
half width, formula = 8.0000e-07 eV
half width, fitted = 8.0001e-07 eV
square-root factor = 2.63020
S/(I*DeltaR), formula = 1.46805e-03
S/(I*DeltaR), fitted = 1.46802e-03
A/(I*DeltaR), formula = 1.64079e-03
A/(I*DeltaR), fitted = 1.64076e-03
S/A, formula = 0.89472
S/A, fitted = 0.89472
efficiency recovered from fit = 0.08000
second field angle = 200.0 degrees
efficiency recovered at second angle = 0.08000
S(second angle)/S(first angle), formula = -0.8542
S(second angle)/S(first angle), fitted = -0.8542
S/A with Oersted field only, fitted = -7.3e-06
added field-like efficiency = 0.0200
apparent efficiency, formula = 0.05037
apparent efficiency, fitted = 0.05037
efficiency if Bk replaces mu0*M in P = 0.06671
Oersted field, finite/infinite width = 0.99729
magnet self-field, uniform current (relative) = 7.1e-17
magnet self-field, lower-half current (relative) = 0.499
damping in pole-formula test = 0.30
largest relative error of pole formula = 8.9e-13
```
